# Muraki indium segregation and the ground transition of a narrow InGaAs/GaAs well

**Question**

I am modelling a narrow InGaAs/GaAs quantum well: nominally 10 monolayers with an indium fraction of 0.20, grown on (001) GaAs and capped with GaAs. I want to replace the square profile by Muraki's segregation profile and find how far the e1–hh1 transition moves as the segregation coefficient \(R\) increases.

I cannot settle even the sign. Segregation lowers the peak indium content, which should raise the levels. It also makes the well wider, which should reduce the confinement energy and lower them. The total amount of indium doesn't change, so perhaps the two effects cancel in a narrow well. Which one wins, does the answer depend on \(R\), and how large is the shift?

**Answer**

The sign can be settled before any level is computed, provided that the band edges are linear in the indium fraction and the masses are constant. The size then needs a short numerical calculation.

**The profile**

Let \(s_n\) be the indium present at the surface, in monolayers, after layer \(n\) has been deposited but before any of it is buried. A fraction \(R\) of it moves up into the next layer and \(1-R\) stays behind. With \(s_0=0\) and nominal fraction \(x_0\),

\[
s_n=Rs_{n-1}+x_0\quad(1\le n\le N),\qquad x_n=(1-R)s_n .
\]

The recursion is a geometric sum, \(s_n=x_0(1+R+\dots+R^{n-1})=x_0(1-R^n)/(1-R)\). After layer \(N\) no indium arrives, so \(s_n=R^{n-N}s_N\). Hence

\[
x_n=\begin{cases}x_0(1-R^n), & 1\le n\le N,\\ x_0(1-R^N)R^{\,n-N}, & n>N.\end{cases}
\]

This is Muraki's profile, with \(R\) constant during growth. For your well at \(R=0.8\) it gives \(x_1=0.040\), \(x_5=0.134\), \(x_{10}=0.179\), \(x_{11}=0.143\) and \(x_{20}=0.019\). The first interface is smeared inside the well, and the second leaves a tail in the cap.

The same profile can be written in a more useful way. Let \(b_n=x_0\) for \(1\le n\le N\) and zero elsewhere. Then

\[
x_n=\sum_{k=0}^{\infty}p_k\,b_{n-k},\qquad p_k=(1-R)R^k .
\]

For \(n\le N\) the terms \(k=0,\dots,n-1\) contribute and give \(x_0(1-R^n)\). For \(n>N\) the terms \(k=n-N,\dots,n-1\) contribute and give \(x_0(R^{n-N}-R^n)\), as required. The weights are non-negative and \(\sum_kp_k=1\). The segregated profile is therefore an average of square profiles displaced by \(k\) monolayers. In particular, \(\sum_n x_n=Nx_0\).

**Why the levels rise**

I use one envelope equation for the electron and one for the heavy hole, at zero in-plane wavevector. The masses are constant, the cap is thick and there is no electric field. Hole energies are counted as positive away from the valence edge into the band, so both particles see an attractive well. With energies measured from the GaAs edges,

\[
H_R=-\frac{\hbar^2}{2m}\frac{d^2}{dz^2}-D\,\frac{x(z)}{x_0},\qquad E_{\rm tr}=E_g+E_e+E_h ,
\]

where \(D\) is the depth of the nominal well and \(E_g\) the GaAs gap. Bound levels are negative.

Because the potential is linear in \(x\), the average over profiles is also an average over Hamiltonians: \(H_R=\sum_kp_kH_k\), where \(H_k\) contains the square well displaced by \(k\) layers. Displacement doesn't alter its ground energy \(E(0)\). If \(\psi_R\) is the normalized ground state of \(H_R\), the variational principle applied to each \(H_k\) gives

\[
E(R)=\sum_kp_k\langle\psi_R|H_k|\psi_R\rangle\ \ge\ \sum_kp_kE(0)=E(0).
\]

Equality would require \(\psi_R\) to be the ground state of every \(H_k\). Subtracting the equations for \(H_0\) and \(H_1\) would then force \(\psi_R=0\) wherever those two potentials differ. A one-dimensional ground state has no such zeros, so the inequality is strict for \(0<R<1\).

The shift also grows with \(R\). The weights \(p_k\) have the generating function \(\sum_kp_kt^k=(1-R)/(1-Rt)\). For \(R'>R\), the ratio of the two generating functions is

\[
\frac{1-R'}{1-R}\,\frac{1-Rt}{1-R't}
=\frac{1-R'}{1-R}\left[1+(R'-R)\sum_{k\ge1}R'^{\,k-1}t^k\right].
\]

All its coefficients are non-negative, and at \(t=1\) it equals one. The profile for \(R'\) is therefore an average of displaced profiles for \(R\), and the same argument gives \(E(R')>E(R)\). Both levels rise, so within this model the transition shifts to the blue, and the shift increases strictly with \(R\). The wider profile never compensates for the lower peak.

**The square-well reference**

I take rough round parameters for a strained well at low temperature:

- monolayer thickness \(d=0.283\) nm, so \(L=10d=2.83\) nm;
- \(E_g=1520\) meV, reduced by 1100 meV per unit \(x\), with 65% of the reduction in the conduction band;
- masses \(0.065\,m_0\) for the electron and \(0.35\,m_0\) for the heavy hole.

The depths are \(D_e=0.65\times1100\times0.20=143\) meV and \(D_h=0.35\times1100\times0.20=77\) meV. For a well centred at \(z=0\), the even ground state is \(A\cos kz\) inside and decays as \(e^{-\kappa|z|}\) outside. Matching the value and slope gives

\[
k\tan\frac{kL}{2}=\kappa,\qquad k^2+\kappa^2=\frac{2mD}{\hbar^2},\qquad E(0)=-\frac{\hbar^2\kappa^2}{2m}.
\]

With \(\hbar^2/2m_0=38.10\) meV nm², the electron has \(k=0.4122\) and \(\kappa=0.2721\) nm⁻¹. The hole has \(k=0.5764\) and \(\kappa=0.6124\) nm⁻¹. Thus

\[
E_e=-\frac{38.10}{0.065}(0.2721)^2=-43.4\ \text{meV},\qquad
E_h=-\frac{38.10}{0.35}(0.6124)^2=-40.8\ \text{meV},
\]

and the nominal transition is at \(1520-43.4-40.8=1435.8\) meV.

**Weak segregation**

To first order in \(R\), \(p_0=1-R\) and \(p_1=R\), so \(H_R\simeq H_0+R(H_1-H_0)\). Let \(w(j)\) be the probability that the square-well ground state lies inside a well displaced by \(j\) layers. The kinetic terms cancel in \(H_1-H_0\), and first-order perturbation theory gives

\[
\left.\frac{dE}{dR}\right|_{0}=D\,[w(0)-w(1)] .
\]

The displaced well loses one layer just inside an interface and gains one just outside the other. With \(\theta=kL/2\), integrating the density over these two layers gives

\[
w(0)-w(1)=A^2\left[\frac d2+\frac{\sin kL-\sin k(L-2d)}{4k}-\cos^2\theta\,\frac{1-e^{-2\kappa d}}{2\kappa}\right].
\]

For the normalization, the inside contributes \(L/2+\sin\theta\cos\theta/k\) and the outside \(\cos^2\theta/\kappa\), each times \(A^2\). The matching condition turns \(\sin\theta\cos\theta/k\) into \(\sin^2\theta/\kappa\), so \(A^2=2/(L+2/\kappa)\).

The electron has \(w(0)=0.4970\) and \(w(1)=0.4913\), hence a slope of \(143\times0.0057\simeq0.82\) meV per unit \(R\). The hole has \(0.7483\) and \(0.7340\), hence \(77\times0.0143\simeq1.10\) meV. The slopes are small because a single layer at the interface holds only about 4–5% of the probability, and the layer gained outside makes up for most of the one lost inside. At \(R=0.1\) they predict a total shift of 0.19 meV, while the full calculation below gives 0.23 meV. Strong segregation needs that full calculation.

**The full range of \(R\)**

The potential is constant within each monolayer. With \(q^2=2m(E+Dx_n/x_0)/\hbar^2\), the envelope is carried across a layer by

\[
\begin{pmatrix}\psi\\ \psi'\end{pmatrix}_{z+d}=
\begin{pmatrix}\cos qd & \sin(qd)/q\\ -q\sin qd & \cos qd\end{pmatrix}
\begin{pmatrix}\psi\\ \psi'\end{pmatrix}_{z}.
\]

For negative \(q^2\) the functions become hyperbolic. Start on the left with \(\psi=1\), \(\psi'=\kappa\), where now \(\kappa=\sqrt{-2mE}/\hbar\). If \(E\) is below the ground level, \(\psi\) stays positive and grows on the right, so \(\psi'+\kappa\psi>0\) there. If \(E\) is above it, \(\psi\) acquires a node or heads towards one. Bisection on this criterion gives the ground level. All energies here are in meV:

| \(R\) | \(E_e\) | \(E_h\) | Transition | Shift |
|---|---:|---:|---:|---:|
| 0 | −43.4 | −40.8 | 1435.8 | 0 |
| 0.2 | −43.1 | −40.5 | 1436.4 | 0.6 |
| 0.4 | −42.6 | −39.8 | 1437.7 | 1.9 |
| 0.6 | −41.1 | −37.8 | 1441.1 | 5.3 |
| 0.7 | −39.3 | −35.7 | 1445.0 | 9.2 |
| 0.8 | −35.9 | −31.6 | 1452.5 | 16.7 |
| 0.9 | −28.0 | −23.1 | 1468.8 | 33.0 |

At \(R=0.8\) the transition is at 1.4525 eV, about 17 meV above the nominal one. The electron contributes 7.5 meV and the hole 9.2 meV. The dependence on \(R\) is steep here: the values at 0.7 and 0.9 give a mean slope of \((33.0-9.2)/0.2\simeq119\) meV per unit \(R\). The slope itself grows with \(R\), so the two directions differ: taking \(R=0.75\) instead of 0.8 lowers the transition by about 4 meV, while \(R=0.85\) raises it by about 6 meV.

The square-well state also supplies an upper bound. Displace it by \(j\) layers and use it as a trial function for \(H_R\). Its kinetic energy is unchanged, so

\[
E(R)-E(0)\le D\Big[w(0)-\max_j\sum_kp_k\,w(k-j)\Big].
\]

At \(R=0.8\) the bounds are 8.7 meV for the electron and 10.4 meV for the hole. The true shifts are smaller because the envelope adapts its shape to the graded well.

As \(R\to1\) at fixed \(N\), the peak fraction \(x_0(1-R^N)\) tends to zero. Since \(E(R)\ge-D(1-R^N)\), both binding energies vanish, and the shift tends to the whole nominal binding, 84.2 meV. This is a limit of the model, not a prediction for real growth: the surface indium \(s_{10}\) is already 1.30 monolayers at \(R=0.9\) and tends to \(Nx_0=2\). With more than one full layer of indium at the surface, a constant \(R\) is doubtful, so the last row of the table needs the same caution. So does the value quoted for \(R=0.85\), since \(s_{10}\) passes one monolayer at \(R\approx0.83\).

**Does the effect cancel in a very thin well?**

Your cancellation argument is correct at leading order. Define \(u(z)=2mDx(z)/(\hbar^2x_0)\) and \(s=\int u\,dz\). The bound-state equation \((-d^2/dz^2+\kappa^2)\psi=u\psi\) is equivalent to

\[
\psi(z)=\frac1{2\kappa}\int e^{-\kappa|z-z'|}u(z')\psi(z')\,dz'.
\]

For a weak well, expand the exponential to first order and write \(c=\int u\psi\,dz\):

\[
\psi(z)\simeq\frac{c}{2\kappa}-\frac12\int|z-z'|u(z')\psi(z')\,dz'.
\]

In the last term \(\psi\) may be replaced by its leading value \(c/s\). Multiply by \(u(z)\), integrate and divide by \(c\). If \(M\) is the mean of \(|z-z'|\) for two points drawn independently from the normalized indium profile,

\[
1\simeq\frac{s}{2\kappa}-\frac{sM}{2}
\quad\Rightarrow\quad
\kappa\simeq\frac s2-\frac{s^2M}{4}.
\]

Squaring gives \(E\simeq-(\hbar^2/2m)(s^2/4-s^3M/4)\). Conservation of indium fixes \(s\), so the leading term does cancel in the shift. What remains is

\[
\Delta E\simeq\frac{\hbar^2}{2m}\,\frac{s^3}{4}\,(M_R-M_0)>0 .
\]

For \(N=1\), two points lie in layers \(\ell\) apart with probability \(\frac{1-R}{1+R}R^{|\ell|}\). Their mean distance is \(|\ell|d\) for different layers and \(d/3\) within one layer. Summing,

\[
M_R=d\left[\frac{2R}{1-R^2}+\frac{1-R}{3(1+R)}\right],\qquad
M_R-M_0=\frac{2dR(2+R)}{3(1-R^2)} .
\]

At \(R=0.8\) this difference is 1.17 nm. For the electron \(s=0.069\) nm⁻¹, and the formula gives 0.057 meV against 0.050 meV from the transfer calculation. For the hole \(s=0.20\) nm⁻¹, and it gives 0.26 against 0.19 meV. The expansion is poorer there because \(sM_R\) is about 0.25.

With \(R=0.8\) held fixed, the total shift for different nominal widths is:

| \(N\) | 1 | 3 | 5 | 10 | 20 | 30 |
|---|---:|---:|---:|---:|---:|---:|
| Shift (meV) | 0.2 | 3.4 | 8.5 | 16.7 | 14.2 | 8.7 |

Of these widths, your well has the largest shift. The decrease for wide wells follows from a trial function confined to layers \(N/2<n\le N\) (for even \(N\)), where \(x_n\ge x_0(1-R^{N/2})\):

\[
E(R)\le-D(1-R^{N/2})+\frac{\hbar^2\pi^2}{2m(Nd/2)^2}.
\]

For large \(N\) this tends to \(-D\), as does the square-well level, so their difference vanishes.

**When the sign argument fails**

The proof assumes a depth linear in \(x\). Gap bowing makes the depth concave: proportional to \((\alpha+\beta x_0)x-\beta x^2\), if the depth at \(x_0\) is held fixed. Here \(\alpha=1100\) meV, and I take \(\beta=500\) meV as a rough value, close to the bowing of the unstrained alloy. In a strained well the effective value is smaller, by roughly a quarter to a half depending on the deformation potentials used, so the bowing corrections given here are on the large side. I share the bowing term between the bands in the same 65:35 ratio as the linear term. Dilute layers are then deeper than a linear law predicts, and spreading the indium increases the integrated depth. For \(N=1\), \(\sum_nx_n^2=x_0^2(1-R)/(1+R)\), so the relative increase is

\[
\frac{\beta x_0}{\alpha}\,\frac{2R}{1+R}=\frac{500\times0.20}{1100}\times\frac{1.6}{1.8}\simeq0.081 .
\]

This acts on the \(s^2\) term of the energy, whereas the blue shift starts at \(s^3\). In the one-monolayer well at \(R=0.8\), bowing changes the electron shift from +0.050 to −0.054 meV. The hole shift falls from +0.186 to +0.052 meV. The two shifts then nearly cancel in the transition, but this is an accident of the chosen \(\beta\) and \(R\). With the same \(\beta\) the transition itself moves slightly to the red in very thin wells at weaker segregation: by 0.12 meV for \(N=1\) at \(R=0.4\), and by 0.06 meV for \(N=3\) at \(R=0.1\). In your 10-monolayer well at \(R=0.8\) the blue shift survives, but it falls by 2.9 meV, to about 14 meV (by 2.7 meV if all the bowing is in the conduction band, 3.4 meV if all is in the valence band). At weak segregation bowing removes most of the small shift: at \(R=0.1\) the total drops from 0.23 to about 0.07 meV, and the electron level even falls slightly.

**Comparison with a real well**

For InGaAs grown by molecular-beam epitaxy near 500 °C, \(R\) around 0.8 is a reasonable rough value; it depends on growth conditions. With \(\beta=500\) meV, the linear gap is the largest of the simplifications I sized, through the 2.9 meV just given; a smaller \(\beta\) reduces this correction. Changing one other assumption at a time alters the 16.7 meV shift as follows:

- An electron mass that follows the two-band form \(m_e[1+(E-D_hx/x_0)/E_g]\) changes it by −0.4 meV.
- Strained layers thicker by a factor \(1+0.14x\) change it by +1.3 meV.
- A conduction-band share of 0.55 or 0.75 changes it by +2.1 or −1.4 meV.
- A hole mass of \(0.45\,m_0\) changes it by +1.3 meV.
- Replacing the continuous envelope by one grid point per monolayer changes it by +0.2 meV.
- Exciton binding changes it by +0.4 meV. I estimated this variationally with an in-plane function \(e^{-\rho/\lambda}\), dielectric constant 13 and in-plane hole mass \(0.15\,m_0\). The binding falls from 8.6 to 8.1 meV. These variational values underestimate the binding: a trial function that also depends on the electron–hole separation along \(z\) raises both by about 0.2 meV and leaves the +0.4 meV unchanged.

An exciton line would therefore lie 8–9 meV below the tabulated transition, but its shift is nearly the same. The gap of 1520 meV is a low-temperature value, so the tabulated transition energies should be compared with low-temperature spectra. At 300 K the gap is smaller. In addition, \(kT=25.9\) meV is then not much smaller than the level depths at \(R=0.8\), so thermal population of barrier states can't be neglected. I have not included alloy broadening, electric fields or a segregation coefficient that varies during growth.

For your well, then, take a blue shift of roughly 14–17 meV at \(R=0.8\), the lower end including bowing. That range doesn't include the uncertainties in the band offset and the hole mass. Combining the offset and hole-mass values tried above, with and without bowing, widens it to about 12–20 meV; switching the layer thickening and the two-band mass on or off as well raises the upper end to about 21.5 meV. The uncertainty in \(R\) comes on top of this.
